**Numerical test of the ripple instability of a stressed surface with local exchange**

The program tests that the fastest-growing ripple has twice the neutral wavelength \(\lambda_n=\pi E\gamma/[(1-\nu^2)\sigma_0^2]\), where \(E\) is the Young modulus, \(\nu\) the Poisson ratio, \(\gamma\) the surface energy and \(\sigma_0\) the in-plane stress. It solves the traction-free elastic problem on the actual wavy surface and asserts that the surface chemical potential equals the derivative of the total energy at a slope of 0.2. It then locates the neutral and fastest ripples from the computed surface velocity and asserts that their wavelengths agree with the formulas. The output gives 272.24 nm and 544.49 nm, a ratio of 2.0000; with surface diffusion alone the ratio is 1.3333. A separate solution in depth asserts the elastic compliance and its independence of film thickness when film and substrate have equal moduli. Further assertions cover the anisotropic surface stiffness and the two limits of mixed exchange and diffusion. The last part of the output sizes neglected effects for rough silicon-germanium parameters; these are estimates, and surface diffusion is the one that can change the ratio most.

## Check in Python

```python
"""
Result under test: a stressed solid surface that exchanges atoms locally with a
uniform reservoir has its fastest-growing ripple at twice the neutral wavelength,
    neutral wavelength = pi E gamma / ((1 - nu^2) stress^2).
Symbols: E Young modulus, nu Poisson ratio, gamma surface energy, stress the
in-plane stress of the flat solid, k ripple wavenumber, h = amp*cos(k x) height,
w elastic energy density, mobility = normal velocity per unit energy density.
Internal units: nm, eV, s (stresses and moduli in eV/nm^3).
The elastic field is solved on the actual wavy surface, without linearization.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm, schur
from scipy.optimize import brentq, minimize_scalar

GPA = 1e9 * 1e-27 / sc.e            # one GPa in eV/nm^3
CM2 = 1e14                          # one cm^2 in nm^2

# Rough typical values: SiGe on Si(001), chloride vapour epitaxy
E_gpa, nu = 130.0, 0.28
E = E_gpa * GPA
gamma = 8.0                         # eV/nm^2
misfit = 0.008
thickness = 10.0                    # nm
temperature = 1200.0                # K
exchange_rate = 10.0                # nm/s
atom_volume = 0.020                 # nm^3
layer_height = 0.14                 # nm
kT = sc.k * temperature / sc.e
stress = -E / (1 - nu) * misfit     # compressive, equal biaxial
w_flat = stress**2 * (1 - nu) / E
mobility = exchange_rate * atom_volume / kT


def mode_stresses(k, x, z, modes):
    """Stress columns of decaying biharmonic modes at the points (x, z)."""
    n = np.arange(1, modes + 1)
    q = n * k
    x, z = np.ravel(x)[:, None], np.ravel(z)[:, None]
    decay, qz = np.exp(q * z), q * z
    c, s = decay * np.cos(q * x), decay * np.sin(q * x)
    sxx = np.hstack([c, (2 + qz) * c])
    szz = np.hstack([-c, -qz * c])
    sxz = np.hstack([s, (1 + qz) * s])
    return sxx, szz, sxz


def solve_wavy(k, amp, modes=10, points=64):
    """Mode coefficients that make the wavy surface free of traction."""
    x = np.arange(points) * 2 * np.pi / k / points
    h, slope = amp * np.cos(k * x), -amp * k * np.sin(k * x)
    sxx, szz, sxz = mode_stresses(k, x, h, modes)
    m = slope[:, None]
    matrix = np.vstack([-m * sxx + sxz, -m * sxz + szz])
    load = np.concatenate([slope * stress, np.zeros(points)])
    coef = np.linalg.lstsq(matrix, load, rcond=None)[0]
    residual = np.max(np.abs(matrix @ coef - load)) / np.max(np.abs(load))
    return coef, x, h, slope, residual


def energy_density(k, coef, x, z):
    """Full elastic energy density, with the strain along y held fixed."""
    a, b, t = (m @ coef for m in mode_stresses(k, x, z, len(coef) // 2))
    sx, sz, sy = stress + a, b, stress + nu * (a + b)
    normal = sx**2 + sy**2 + sz**2 - 2 * nu * (sx*sy + sy*sz + sx*sz)
    return normal / (2 * E) + (1 + nu) / E * t**2


def potential(k, amp):
    """Chemical potential per volume relative to the flat surface."""
    coef, x, h, slope, residual = solve_wavy(k, amp)
    assert residual < 1e-5
    curvature = k**2 * h / (1 + slope**2)**1.5
    w = energy_density(k, coef, x, h)
    return x, slope, w - w_flat + gamma * curvature, w - w_flat


def total_energy(k, amp):
    """Surface plus volume energy per projected length, flat part removed."""
    coef, x, h, slope, _ = solve_wavy(k, amp)
    depth = 3 * 2 * np.pi / k
    node, weight = np.polynomial.legendre.leggauss(60)
    z = -depth + (h[:, None] + depth) * (node + 1) / 2
    xx = np.repeat(x[:, None], len(node), axis=1)
    w = energy_density(k, coef, xx, z).reshape(z.shape) - w_flat
    bulk = np.mean((w @ weight) * (h + depth) / 2)
    return bulk + gamma * np.mean(np.sqrt(1 + slope**2) - 1)


def growth_rate(k, amp=0.2):
    """Growth rate from the normal velocity of the actual wavy surface."""
    x, slope, mu, _ = potential(k, amp)
    dhdt = -mobility * mu * np.sqrt(1 + slope**2)
    return 2 * np.mean(dhdt * np.cos(k * x)) / amp


def fastest(rate, low, high):
    peak = minimize_scalar(lambda k: -rate(k), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-8})
    return peak.x


# Derived formulas
k_neutral = 2 * (1 - nu**2) * stress**2 / (E * gamma)
lam_neutral = 2 * np.pi / k_neutral
k_fast = k_neutral / 2
s_max = mobility * gamma * k_neutral**2 / 4

# Chemical potential is the derivative of the energy, at finite slope
k_test = 0.7 * k_neutral
amp_test = 0.2 / k_test
step = 1e-3 * amp_test
derivative = (total_energy(k_test, amp_test + step)
              - total_energy(k_test, amp_test - step)) / (2 * step)
x, _, mu, _ = potential(k_test, amp_test)
from_surface = np.mean(mu * np.cos(k_test * x))
assert abs(derivative / from_surface - 1) < 1e-3

# Elastic energy density at the surface for a small ripple
x, _, _, dw = potential(k_fast, 0.2)
dw_number = 2 * np.mean(dw * np.cos(k_fast * x))
dw_formula = -2 * (1 - nu**2) * stress**2 / E * k_fast * 0.2
assert abs(dw_number / dw_formula - 1) < 1e-3

# Neutral and fastest ripples located numerically
kn_num = brentq(growth_rate, 0.003, 0.1, xtol=1e-12)
kf_num = fastest(growth_rate, 0.001, 0.1)
ratio_num = kn_num / kf_num
assert abs(kn_num / k_neutral - 1) < 1e-3
assert abs(ratio_num - 2) < 2e-3
assert abs(growth_rate(kf_num) / s_max - 1) < 1e-3
# Same potential with surface diffusion alone: another ratio
kd_num = fastest(lambda k: k**2 * growth_rate(k) * 1e4, 0.001, 0.1)
ratio_diffusion = kn_num / kd_num
assert abs(ratio_diffusion - 4 / 3) < 2e-3


def isotropic(young):
    c44 = young / (2 * (1 + nu))
    c12 = young * nu / ((1 + nu) * (1 - 2 * nu))
    return np.array([c12 + 2 * c44, c12, c44])


def depth_matrix(c):
    """Depth derivative of displacements and tractions, depth in units 1/k."""
    c11, c12, c44 = c
    return np.array([[0, 1, 1 / c44, 0],
                     [-c12 / c11, 0, 0, 1 / c11],
                     [c11 - c12**2 / c11, 0, 0, c12 / c11],
                     [0, 0, -1, 0]])


def compliance(substrate, film=None, kh=0.0):
    """Tangential surface displacement times k per unit shear traction."""
    unit = 100 * GPA
    _, vectors, count = schur(depth_matrix(substrate / unit), sort="rhp")
    assert count == 2
    fields = vectors[:, :2]
    if film is not None:
        fields = expm(depth_matrix(film / unit) * kh) @ fields
    mix = np.linalg.solve(fields[2:], np.array([1.0, 0.0]))
    return fields[0] @ mix / unit


iso = isotropic(E)
comp_iso = 2 * (1 - nu**2) / E
assert abs(compliance(iso) / comp_iso - 1) < 1e-6
for kh in (0.1, 1.0, 3.0):
    assert abs(compliance(iso, iso, kh) / comp_iso - 1) < 1e-6

# Cubic elasticity, ripple along [100], rough silicon constants
cubic = np.array([166.0, 64.0, 80.0]) * GPA
stress_cubic = misfit * (cubic[0] + cubic[1] - 2 * cubic[1]**2 / cubic[0])
lam_cubic = 2 * np.pi * gamma / (compliance(cubic) * stress_cubic**2)

# Substrate stiffer than the film by five per cent
stiff = isotropic(1.05 * E)


def layered_rate(k):
    c = compliance(stiff, iso, k * thickness)
    return mobility * (c * stress**2 * k - gamma * k**2)


kn_layer = brentq(layered_rate, 0.003, 0.1)
ratio_layer = kn_layer / fastest(layered_rate, 0.001, 0.1)

# Orientation-dependent surface energy gamma*(1 + e4*cos(4*angle))
e4 = 0.01
u = np.arange(256) * 2 * np.pi / 256
slope = -0.01 * np.sin(u)
aniso = (1 + e4 * np.cos(4 * np.arctan(slope))) * np.sqrt(1 + slope**2)
stiffness_num = 4 * np.mean(aniso - 1 - e4) / 0.01**2
stiffness = 1 - 15 * e4
assert abs(stiffness_num / stiffness - 1) < 1e-3


def mixed_ratio(diffusivity_cm2):
    """Fastest over neutral wavelength with surface diffusion added."""
    length2 = diffusivity_cm2 * CM2 * layer_height / exchange_rate
    rate = lambda y: (y - y**2) * (1 + length2 * (k_neutral * y)**2)
    scale = max(rate(0.5), rate(0.75))
    return 1 / fastest(lambda y: rate(y) / scale, 0.01, 1.0), length2**0.5


assert abs(mixed_ratio(1e-16)[0] - 2) < 1e-4
assert abs(mixed_ratio(1e-2)[0] - 4 / 3) < 1e-4
slow_ratio, slow_length = mixed_ratio(1e-10)
clean_ratio, clean_length = mixed_ratio(1e-8)
d_limit = 10**brentq(lambda p: mixed_ratio(10**p)[0] - 1.9, -13, -6)

# Sizes of the other neglected effects
softening = 8e-5 * (temperature - 300)
surface_stress_k3 = gamma * comp_iso * k_fast      # surface stress = gamma
wet_range, wet_part = 0.3, 0.2
wetting = wet_part*np.exp(-thickness/wet_range) / (wet_range*k_fast)**2
burgers = 0.384
prefactor = burgers*(1 - nu/4) / (8*np.pi*(1 + nu)*misfit*0.5)
h_critical = brentq(lambda h: h - prefactor*(np.log(h/burgers) + 1), 2, 1000)
time_ten = np.log(10) / s_max
mixing = np.sqrt(2 * 1e-17 * CM2 * time_ten)
torr = sc.atm / 760
mass = 99 * sc.atomic_mass
arrival = torr / np.sqrt(2*np.pi*mass*sc.k*temperature)
arrival_rate = arrival * 1e-18 * atom_volume       # nm/s of solid

print("INPUTS (rough typical values)")
print(f"Young modulus {E_gpa:.0f} GPa, Poisson ratio {nu:.2f}")
print(f"surface energy {gamma:.1f} eV/nm^2, misfit {100*misfit:.1f} %")
print(f"film thickness {thickness:.0f} nm, temperature {temperature:.0f} K")
print(f"exchange rate {exchange_rate:.0f} nm/s")
print(f"atomic volume {atom_volume:.3f} nm^3, layer {layer_height:.2f} nm")
print("RESULTS")
print(f"in-plane stress {stress/GPA:.3f} GPa")
print(f"flat energy density {w_flat:.4f} eV/nm^3")
print(f"thermal energy {kT:.4f} eV")
print(f"elastic energy per atom / kT {w_flat*atom_volume/kT:.4f}")
print(f"mobility {mobility:.3f} nm^4/(eV s)")
print(f"neutral wavenumber {k_neutral:.5f} 1/nm")
print(f"neutral wavelength {lam_neutral:.1f} nm = {10*lam_neutral:.0f} A")
print(f"fastest wavelength {2*lam_neutral:.1f} nm = {20*lam_neutral:.0f} A")
print(f"largest growth rate {s_max:.3e} 1/s")
print(f"e-folding time {1/s_max:.0f} s, tenfold time {time_ten:.0f} s")
print("NUMERICAL CHECKS ON THE WAVY SURFACE")
print(f"energy derivative {derivative:.6e} eV/nm^3 (slope 0.2)")
print(f"from surface potential {from_surface:.6e} eV/nm^3")
print(f"neutral wavelength found {2*np.pi/kn_num:.2f} nm")
print(f"fastest wavelength found {2*np.pi/kf_num:.2f} nm")
print(f"ratio found {ratio_num:.4f}")
print(f"ratio with surface diffusion alone {ratio_diffusion:.4f}")
for factor in (0.8, 1.0, 1.5, 2.0, 3.0, 4.0):
    value = mobility*gamma*k_neutral**2*(1/factor - 1/factor**2)
    found = growth_rate(k_neutral / factor)
    assert abs(found - value) < 1e-3 * s_max
    print(f"rate at {factor:.1f} neutral wavelengths {found/s_max:+.3f} of max")
print("NEGLECTED EFFECTS")
print(f"D 1e-10 cm2/s: length {slow_length:.1f} nm, ratio {slow_ratio:.3f}")
print(f"D 1e-8 cm2/s: length {clean_length:.1f} nm, ratio {clean_ratio:.3f}")
print(f"surface diffusivity for ratio 1.9: {d_limit:.2e} cm2/s")
print(f"cubic elasticity: neutral wavelength {lam_cubic:.1f} nm")
print(f"1 % fourfold surface energy: stiffness factor {stiffness_num:.3f}")
print(f"5 % stiffer substrate: neutral {2*np.pi/kn_layer:.1f} nm")
print(f"5 % stiffer substrate: ratio {ratio_layer:.4f}")
print(f"thermal softening of moduli {100*softening:.1f} %")
print(f"surface stress: strain term about {100*misfit:.1f} % of capillarity")
print(f"surface stress: cubic-k term {surface_stress_k3:.1e} of capillarity")
print(f"wetting term {wetting:.1e} of capillarity")
print(f"critical thickness for dislocations {h_critical:.1f} nm")
print(f"interdiffusion at 1e-17 cm2/s in tenfold time {mixing:.2f} nm")
print(f"gas arrival at 1 Torr {arrival_rate:.2e} nm/s of solid")
print(f"exchange rate / arrival rate {exchange_rate/arrival_rate:.1e}")
print("no test failed")
```

It prints:

```
INPUTS (rough typical values)
Young modulus 130 GPa, Poisson ratio 0.28
surface energy 8.0 eV/nm^2, misfit 0.8 %
film thickness 10 nm, temperature 1200 K
exchange rate 10 nm/s
atomic volume 0.020 nm^3, layer 0.14 nm
RESULTS
in-plane stress -1.444 GPa
flat energy density 0.0721 eV/nm^3
thermal energy 0.1034 eV
elastic energy per atom / kT 0.0139
mobility 1.934 nm^4/(eV s)
neutral wavenumber 0.02308 1/nm
neutral wavelength 272.2 nm = 2722 A
fastest wavelength 544.5 nm = 5445 A
largest growth rate 2.060e-03 1/s
e-folding time 485 s, tenfold time 1118 s
NUMERICAL CHECKS ON THE WAVY SURFACE
energy derivative -4.689258e-03 eV/nm^3 (slope 0.2)
from surface potential -4.689259e-03 eV/nm^3
neutral wavelength found 272.24 nm
fastest wavelength found 544.49 nm
ratio found 2.0000
ratio with surface diffusion alone 1.3333
rate at 0.8 neutral wavelengths -1.250 of max
rate at 1.0 neutral wavelengths -0.000 of max
rate at 1.5 neutral wavelengths +0.889 of max
rate at 2.0 neutral wavelengths +1.000 of max
rate at 3.0 neutral wavelengths +0.889 of max
rate at 4.0 neutral wavelengths +0.750 of max
NEGLECTED EFFECTS
D 1e-10 cm2/s: length 11.8 nm, ratio 1.963
D 1e-8 cm2/s: length 118.3 nm, ratio 1.386
surface diffusivity for ratio 1.9: 2.85e-10 cm2/s
cubic elasticity: neutral wavelength 314.9 nm
1 % fourfold surface energy: stiffness factor 0.850
5 % stiffer substrate: neutral 278.7 nm
5 % stiffer substrate: ratio 1.9955
thermal softening of moduli 7.2 %
surface stress: strain term about 0.8 % of capillarity
surface stress: cubic-k term 2.1e-04 of capillarity
wetting term 5.6e-11 of capillarity
critical thickness for dislocations 12.4 nm
interdiffusion at 1e-17 cm2/s in tenfold time 1.49 nm
gas arrival at 1 Torr 2.04e+04 nm/s of solid
exchange rate / arrival rate 4.9e-04
no test failed
```
